\section*{Radiative Lifetime of an Electron and Heavy-Hole Pair in Gallium Arsenide}

\section{Two lifetimes from one matrix element}

An electron and a heavy hole at the band edge of gallium arsenide, with matching spins and unit envelope overlap, recombine radiatively in an estimated 0.483 ns. Put the same electron at 300 K among $10^{18}\ \mathrm{cm^{-3}}$ holes, with the same interband matrix element and no Coulomb interaction, and its radiative lifetime becomes 3.87 ns. The factor of eight asks for an explanation.

The first number is a property of one pair. The second also contains the probability that an electron finds a hole at its own wave vector. The first is the leading term of an expansion in the kinetic energy of the pair. The second can be expanded in the hole density. In both cases the first correction can be written down.

The example uses rough typical room-temperature values: Kane energy $E_P=28$ eV, phase index $n=3.6$, group index $n_g=4.4$, gap $E_g=1.42$ eV (a wavelength of 873 nm), spin-orbit splitting $\Delta=0.34$ eV, and masses $m_e=0.067$, $m_{hh}=0.50$ and $m_{lh}=0.08$ in units of the free mass $m_0$.

\section{Emission rate for a given momentum element}

The medium is transparent, isotropic and unbounded. In a box of volume $V$, take a mode with polarization $\hat{\mathbf e}$ and field $E_0(a\,e^{i\mathbf K\cdot\mathbf r}+\text{h.c.})$, up to a phase. The classical peak field for one quantum is $2E_0$. The mean energy density of a wave with peak field $\mathcal E$ in a dispersive dielectric has an electric and a magnetic part. Since $\mathcal B=n\mathcal E/c$,
\begin{align}
U&=\frac{\varepsilon_0}{4}\frac{d(\omega n^2)}{d\omega}\mathcal E^2+\frac{\mathcal B^2}{4\mu_0}
=\frac{\varepsilon_0\mathcal E^2}{4}\left[n^2+2n\omega\frac{dn}{d\omega}+n^2\right]\nonumber\\
&=\frac{\varepsilon_0\mathcal E^2}{2}\,n\,n_g,\qquad n_g=n+\omega\frac{dn}{d\omega}.
\end{align}
Setting $\mathcal E=2E_0$ and $UV=\hbar\omega$ gives
\begin{equation}
E_0^2=\frac{\hbar\omega}{2\varepsilon_0 n n_g V},\qquad
A_0^2=\frac{E_0^2}{\omega^2}=\frac{\hbar}{2\varepsilon_0 n n_g V\omega}.
\end{equation}

The coupling is $(e/m_0)\mathbf A\cdot\mathbf p$. Let $\mathbf p_{cv}$ be the momentum element between the two electronic states, and neglect the variation of the light field across the pair. The number of modes per polarization in $d\Omega\,dK$ is $VK^2dK\,d\Omega/(2\pi)^3$, with $K=n\omega/c$ and $dK=n_g\,d\omega/c$. The energy delta function contributes $1/\hbar$. The golden rule becomes
\begin{equation}
\Gamma=\frac{2\pi}{\hbar}\,\frac{V n^2\omega^2 n_g}{8\pi^3c^3\hbar}\,
\frac{e^2}{m_0^2}\,\frac{\hbar}{2\varepsilon_0 n n_gV\omega}
\int d\Omega\sum_{\hat{\mathbf e}}|\hat{\mathbf e}\cdot\mathbf p_{cv}|^2 .
\end{equation}
The two polarizations span the plane normal to $\hat{\mathbf K}$, so their sum is $|\mathbf p_{cv}|^2-|\hat{\mathbf K}\cdot\mathbf p_{cv}|^2$. Because $\int\hat K_i\hat K_j\,d\Omega=(4\pi/3)\delta_{ij}$, the integral is $(4\pi-4\pi/3)|\mathbf p_{cv}|^2=(8\pi/3)|\mathbf p_{cv}|^2$. The numerical factors combine to $16\pi^2/(48\pi^3)=1/(3\pi)$, and
\begin{equation}
\Gamma=\frac{n e^2\omega\,|\mathbf p_{cv}|^2}{3\pi\varepsilon_0m_0^2\hbar c^3}.
\label{eq:rate}
\end{equation}
The group index has cancelled: slower energy transport packs the modes more densely in frequency and reduces the squared field of each by the same factor.

\section{Bloch states, spin and envelopes}

The conduction-band edge is an $s$-like state $S$ with spin up or down. The valence orbitals $X,Y,Z$ have one independent momentum element with it, of modulus $P=|\langle S|p_x|X\rangle|$, and the Kane energy is $E_P=2P^2/m_0$. With a suitable choice of phases, the upper valence states are
\begin{align}
|hh,+\rangle&=\tfrac{1}{\sqrt2}(X+iY)\uparrow, &
|hh,-\rangle&=\tfrac{1}{\sqrt2}(X-iY)\downarrow,\nonumber\\
|lh,+\rangle&=\sqrt{\tfrac23}\,Z\uparrow-\tfrac{1}{\sqrt6}(X+iY)\downarrow, &
|lh,-\rangle&=\sqrt{\tfrac23}\,Z\downarrow+\tfrac{1}{\sqrt6}(X-iY)\uparrow .
\end{align}
Momentum does not act on spin. For the electron $S\uparrow$, the element with $|hh,+\rangle$ has two components of modulus $P/\sqrt2$, so $|\mathbf p_{cv}|^2=P^2$. The element with $|hh,-\rangle$ vanishes. The light-hole states give $\tfrac23P^2$ and $2\times\tfrac16P^2=\tfrac13P^2$, which add to $P^2$.

An electron with spin $a\uparrow+b\downarrow$ has heavy-hole strengths $|a|^2P^2$ and $|b|^2P^2$, whose sum is again $P^2$. A change of the hole axis is equivalent to a change of $a$ and $b$, so the sum over both heavy holes does not depend on that axis. The same total $P^2$ holds for the two light holes, because all three orbitals together supply $3P^2$ and the split-off pair, isotropic by itself, takes $P^2$.

Slowly varying envelopes $F_e$ and $F_h$ multiply the Bloch functions. When the momentum operator acts on an envelope, the remaining cell integral vanishes because the two Bloch functions are orthogonal. When it acts on the Bloch function, the result is $\mathbf p_{cv}\int F_h^*F_e\,d^3r$. Here $F_h$ is the envelope of the empty valence state. The overlap is one for identical confined envelopes, and also for two plane waves with the same wave vector, which form a vertical pair.

\section{Leading order: the band-edge pair}

For a spin-allowed pair with unit overlap, $|\mathbf p_{cv}|^2=m_0E_P/2$. Inserting this in \eqref{eq:rate} and writing $e^2=4\pi\varepsilon_0\hbar c\,\alpha$ gives
\begin{equation}
\boxed{\ \frac1{\tau_0}=\frac{ne^2\omega E_P}{6\pi\varepsilon_0m_0\hbar c^3}
=\frac23\,\alpha\,n\,\omega\,\frac{E_P}{m_0c^2}\ }
\label{eq:tau0}
\end{equation}
With $\omega=2.157\times10^{15}\ \mathrm{s^{-1}}$ and $E_P/m_0c^2=5.479\times10^{-5}$,
\begin{equation}
\frac1{\tau_0}=\frac23(0.0072974)(3.6)(2.157\times10^{15}\ \mathrm{s^{-1}})(5.479\times10^{-5})
=2.07\times10^9\ \mathrm{s^{-1}},
\end{equation}
so $\tau_0=0.483$ ns, or 483 ps. A direct sum over the discrete modes of a periodic box, with $n=3.6$ and $n_g=4.4$, gives $2.071\times10^9\ \mathrm{s^{-1}}$. Had the group index stood in place of $n$ in \eqref{eq:tau0}, the rate would have been 22\% larger.

The size of the result can be read from an equivalent dipole. Its length is $P/(m_0\omega)=\sqrt{\hbar^2/(2m_0E_g)}\,\sqrt{E_P/E_g}$. The first factor is 0.1638 nm and the second is $\sqrt{19.7}=4.44$, which gives 0.727 nm.

The spin condition matters. If the spins of a single pair are random and flip much faster than it emits, the pair is bright half of the time, and the lifetime is 0.966 ns. If the spins are frozen, half of the pairs decay with $\tau_0$ and the others do not emit in this approximation.

The Kane energy is the least certain input. Second-order perturbation theory links it to the electron mass. Let $\mathbf k$ lie along $z$ and let $t=\hbar^2k^2/2m_0$. The coupling $(\hbar k/m_0)p_z$ connects $S\uparrow$ to the $Z\uparrow$ part of the valence states. The light hole holds $2/3$ of that orbital, the split-off state $1/3$, and the heavy hole none. Since $\hbar^2k^2P^2/m_0^2=tE_P$,
\begin{equation}
\frac{\hbar^2k^2}{2m_e}=t+tE_P\left[\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}\right],
\end{equation}
where $m_e$ is in absolute units. For a mass ratio of 0.067 this requires
\begin{equation}
E_P=\frac{1/0.067-1}{0.4695+0.1894}\ \mathrm{eV}=21.1\ \mathrm{eV},
\end{equation}
and \eqref{eq:tau0} then gives 0.64 ns. This relation omits the remote bands, so 21.1 eV is not necessarily a better value than 28 eV. The difference shows how strongly the estimate depends on the band model used to extract $E_P$. ``Roughly half a nanosecond'' is the precision that the estimate supports.

\section{First correction: finite wave vector}

Now let the vertical pair have kinetic energy $\epsilon=\hbar^2k^2/2\mu$, with $\mu=m_em_{hh}/(m_e+m_{hh})=0.0591\,m_0$. In the eight-band model without remote bands, two quantities in \eqref{eq:rate} change at first order in $\epsilon$.

The first is the photon energy, which rises to $E_g+\epsilon$. The rate contains $n\omega$, whose derivative is $d(n\omega)/d\omega=n_g$. The relative change is therefore $(n_g/n)(\epsilon/E_g)$. The group index, absent at leading order, enters here.

The second is the electron state, which acquires some valence character. First-order perturbation theory gives each admixed probability as the squared coupling over the squared energy distance. With the orbital fractions found above, the total loss of $s$ character is
\begin{equation}
w=tE_P\left[\frac{2}{3E_g^2}+\frac{1}{3(E_g+\Delta)^2}\right],\qquad t=\frac{\mu}{m_0}\,\epsilon .
\end{equation}
With its axis along $\mathbf k$, the heavy hole stays purely $p$-like in the eight-band model. Without remote bands it has no momentum element with the admixed $p$ orbitals, so its strength falls by the factor $1-w$. Together,
\begin{equation}
\frac{1}{\tau(\epsilon)}=\frac1{\tau_0}\left\{1+\epsilon\left[\frac{n_g}{nE_g}
-\frac{\mu E_P}{m_0}\left(\frac{2}{3E_g^2}+\frac{1}{3(E_g+\Delta)^2}\right)\right]
+O(\epsilon^2)\right\}.
\label{eq:firstk}
\end{equation}

At 300 K, $k_BT=25.9$ meV. Take $\epsilon=\tfrac32k_BT=38.8$ meV, for which $k=0.245\ \mathrm{nm^{-1}}$. The frequency term is
\begin{equation}
\frac{4.4}{3.6}\times\frac{0.0388}{1.42}=0.033 ,
\end{equation}
of which 0.027 would remain if $n$ were held fixed. For the second term, $t=0.0591\times38.8\ \mathrm{meV}=2.29$ meV, and
\begin{equation}
w=(0.00229)(28)(0.331+0.108)=0.028 .
\end{equation}
Diagonalization of the eight-band matrix at the same wave vector gives a strength factor of 0.974, against $1-w=0.972$. The small difference comes from higher orders in $k$.

The two first-order terms nearly cancel, leaving about $+0.5\%$ of the leading rate. The cancellation depends on the chosen inputs and on the band model, and is not a general law. The bare eight-band matrix with $E_P=28$ eV has an electron mass of $0.051\,m_0$ and a heavy-hole band that curves upward, so it does not have the masses used to define $\epsilon$. Isotropic remote-band terms chosen to give 0.067, 0.50 and 0.08 also give the heavy hole a small velocity element with the admixed $Z$ orbital, which enters at the same order in $\epsilon$ and is missing from \eqref{eq:firstk}. With them the strength factor is about 0.985 and the net change about $+1.8\%$. The safer statement is that each term is at most about 3\% here and the net change is a percent or two. The expansion needs $\epsilon\ll E_g$ and $w\ll1$, and both hold at room temperature.

Thermal motion therefore hardly changes the emission rate of a pair that is already vertical. The long lifetime among thermal holes must come from their occupation.

\section{An electron among dilute holes}

Consider few electrons in a gas of $p$ holes per unit volume, in isotropic parabolic bands, with heavy and light holes in equilibrium. Let $f_j(k)$ be the probability that a state of valence band $j$ contains a hole. Each electron has total strength $P^2$ with the two heavy-hole states at its wave vector and the same with the two light-hole states. With the finite-wave-vector corrections to the photon energy and the interband strength left out for both bands,
\begin{equation}
\frac1{\tau_r}=\frac1{\tau_0}\sum_{j=hh,lh}\langle f_j\rangle ,
\label{eq:occ}
\end{equation}
where the average is over the Maxwell distribution of the electrons.

With $z$ the fugacity of the holes and $x_j=\hbar^2k^2/(2m_jk_BT)$, the Fermi function expands as
\begin{equation}
f_j=\frac{1}{z^{-1}e^{x_j}+1}=ze^{-x_j}-z^2e^{-2x_j}+O(z^3).
\end{equation}
Two Gaussian integrals are needed. Summing $f_j$ over wave vectors and two spins gives the density. The exponent $2x_j$ contributes $2^{-3/2}$ relative to the exponent $x_j$:
\begin{equation}
p=N_v\left(z-2^{-3/2}z^2+\dots\right),\qquad
N_v=2\left(\frac{k_BT}{2\pi\hbar^2}\right)^{3/2}\left(m_{hh}^{3/2}+m_{lh}^{3/2}\right).
\end{equation}
With $\nu=p/N_v$, inversion gives $z=\nu+2^{-3/2}\nu^2+\dots$. Averaging $e^{-lx_j}$ over electrons adds $l/m_j$ to $1/m_e$ in the exponent, so
\begin{equation}
g_j^{(l)}=\langle e^{-lx_j}\rangle=\left(\frac{1/m_e}{1/m_e+l/m_j}\right)^{3/2}
=\left(\frac{m_j}{m_j+l\,m_e}\right)^{3/2}.
\end{equation}
Substituting $z$ and collecting powers of $\nu$,
\begin{equation}
\langle f_j\rangle=\nu\,g_j^{(1)}-\nu^2\left[g_j^{(2)}-2^{-3/2}g_j^{(1)}\right]+O(\nu^3).
\label{eq:dilute}
\end{equation}
The first term in the bracket is the exclusion principle acting at small $k$, where the electrons are. The second reflects the higher fugacity needed to accommodate the displaced holes.

In the example $N_v=9.44\times10^{18}\ \mathrm{cm^{-3}}$, so $\nu=0.106$. For heavy holes $g^{(1)}=0.828$ and $g^{(2)}=0.700$. For light holes they are 0.401 and 0.229. Then
\begin{align}
\langle f_{hh}\rangle&\simeq0.0877-0.0046=0.083,\\
\langle f_{lh}\rangle&\simeq0.0425-0.0010=0.042 .
\end{align}
Numerical Fermi integrals give 0.0833 and 0.0416. The leading term alone yields $\tau_r=3.71$ ns. The full occupation yields
\begin{equation}
\tau_r=\frac{0.483\ \mathrm{ns}}{0.0833+0.0416}=3.87\ \mathrm{ns}.
\end{equation}
This is the factor of eight. The holes are spread over so many thermally accessible states that the two occupations at the electron's wave vector sum to about one eighth.

At leading order $\tau_r\propto N_v/p$. At fixed hole density, masses and $\tau_0$, the lifetime therefore grows as $T^{3/2}$ as long as $p\ll N_v$. At $10^{18}\ \mathrm{cm^{-3}}$ with Fermi statistics the local exponent is 1.44 at 300 K and falls to 1.1 at 77 K. In the opposite limit of high hole density, both $f_j$ approach one at the electron's wave vector, and \eqref{eq:occ} tends to $\tau_0/2=0.24$ ns. Two bands then contribute, each with the full strength $P^2$.

The photon wave vector, $K=0.0259\ \mathrm{nm^{-1}}$, was neglected. It displaces the hole from the electron in $k$ space. Completing the square in the product of the two Maxwell factors multiplies the leading heavy-hole term by $\exp\{-\hbar^2K^2/[2(m_e+m_{hh})k_BT]\}$. With the thermal pair value $k=0.245\ \mathrm{nm^{-1}}$ found above, the exponent has magnitude $\tfrac32(K/k)^2\mu/(m_e+m_{hh})=\tfrac32(0.106)^2(0.104)=0.002$, a reduction of 0.2\%.

\section{The Coulomb interaction is not a small correction}

Attraction raises the probability of finding the electron at the hole. For an $s$-wave pair with radial function $u(r)$, a statically screened attraction gives
\begin{equation}
u''+\left[k^2+\frac{2}{a\,r}e^{-r/\lambda}\right]u=0,\qquad u(0)=0,\quad u'(0)=1,
\end{equation}
where $a$ is the exciton Bohr radius. The free solution is $\sin(kr)/k$, with amplitude $1/k$. If the interacting solution has amplitude $A$ at large $r$, scaling it to the free amplitude multiplies $u'(0)$ by $1/(kA)$. The contact probability, and with it the emission rate, is multiplied by $1/(kA)^2$.

A dilute classical hole gas responds to a potential $\phi$ by $\delta p=-pe\phi/k_BT$. Poisson's equation then gives $\lambda=\sqrt{\varepsilon_s\varepsilon_0k_BT/(e^2p)}=4.29$ nm for $\varepsilon_s=12.9$. The heavy-hole Bohr radius is 11.6 nm. Thermal averages of the rate factor are 2.52 for heavy and 1.89 for light holes, so
\begin{equation}
\tau_r=\frac{0.483\ \mathrm{ns}}{(0.0833)(2.52)+(0.0416)(1.89)}=1.67\ \mathrm{ns}.
\end{equation}
The unscreened heavy-hole factor at the single energy $\tfrac32k_BT$ is 2.49. That it lies close to the screened thermal average does not mean that screening is ineffective, because one number refers to one energy and the other to a distribution that includes slow pairs. Like for like, screening lowers the factor from 2.49 to 2.17 at $\tfrac32k_BT$, and the thermal average over unbound pairs from 3.29 to 2.52.

The screening model is itself strained. A sphere of radius $\lambda$ contains on average $(4\pi/3)\lambda^3p=0.33$ holes, whereas a smooth screening cloud requires many. Halving $\lambda$ gives 2.2 ns and doubling it gives 1.3 ns. The value 1.67 ns therefore indicates the size of the effect and is not a refined prediction.

\section{Comparison with a real LED}

The example corresponds to a near-infrared GaAs diode with a thick p-type active layer, weak injection and a hole density near $10^{18}\ \mathrm{cm^{-3}}$. The radiative lifetime relevant to it is $\tau_r$, estimated here as 3.9 ns without and 1.7 ns with the Coulomb interaction, and not $\tau_0$. The assumption with the largest computed effect is that of independent carriers: within the static screening model, removing it moves the number from 3.87 to 1.67 ns. Real layers also have nonradiative recombination, which shortens the total carrier lifetime; a nonradiative rate equal to the radiative one would halve it. Reabsorption of emitted photons lengthens the apparent radiative lifetime by an amount that depends on the device geometry. Gap narrowing is left out, and so is disorder from the acceptors, which relaxes the rule that electron and hole share a wave vector. Valence-band warping is also left out, and the choice of hole bands matters: with the Luttinger parameters $\gamma_1=6.98$, $\gamma_2=2.06$ and $\gamma_3=2.93$, the leading dilute-hole lifetime without the Coulomb interaction rises from 3.71 to about 4.8 ns in the four-band model, mainly because the valence density of states is larger, and to about 5.5 ns when the split-off band is coupled in. At strong injection the electrons are no longer few, and \eqref{eq:occ} must be averaged over their Fermi distribution. The remaining values are collected in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Kane energy E_P: 28 eV
phase index n: 3.6
group index used in mode sum: 4.4
photon energy: 1.42 eV
vacuum wavelength: 873 nm
angular frequency: 2.157e+15 1/s
fine-structure constant: 0.0072974
electron rest energy: 510999 eV
ratio E_P/(m0 c^2): 5.479e-05
oscillator strength E_P/(hbar omega): 19.7
dipole length: 0.727 nm
pair emission rate, formula: 2.07e+09 1/s
pair emission rate, mode sum: 2.071e+09 1/s
PAIR LIFETIME, spin allowed: 0.483 ns
PAIR LIFETIME, spin allowed: 483 ps
heavy-hole strength, matching spin / P^2: 1
heavy-hole strength, opposite spin / P^2: 0
light-hole strength, both spins / P^2: 1
pair lifetime, inverse of spin-averaged rate: 0.966 ns
temperature: 300 K
thermal energy kT: 25.9 meV
hole density: 1e+18 cm^-3
electron mass: 0.067 m0
heavy-hole mass: 0.5 m0
light-hole mass: 0.08 m0
spin-orbit splitting: 0.34 eV
static relative permittivity: 12.9
valence density of states N_v: 9.44e+18 cm^-3
mean heavy-hole occupation: 0.0833
mean light-hole occupation: 0.0416
LED electron lifetime, dilute-hole formula: 3.71 ns
LED electron lifetime, Fermi holes: 3.87 ns
Debye screening length: 4.29 nm
heavy-hole exciton Bohr radius: 11.6 nm
unscreened Sommerfeld factor at 1.5 kT: 2.49
screened Coulomb factor, heavy hole: 2.52
screened Coulomb factor, light hole: 1.89
LED electron lifetime with screened Coulomb: 1.67 ns
thermal pair wave vector: 0.245 1/nm
photon wave vector in GaAs: 0.0259 1/nm
rate factor from s character at thermal k: 0.974
rate factor from photon energy + 1.5 kT: 1.03
E_P from electron mass, no remote bands: 21.1 eV
pair lifetime with that E_P: 0.64 ns
\end{verbatim}
